Cooperon theory of h/2e conductance oscillations in a thin-walled cylinder

**1. What symmetry and dimensions fix**

A conducting shell has circumference L, length H and wall thickness d. A magnetic flux Φ runs along its axis. Electrons diffuse in the wall with diffusion constant D and keep their phase for a time τφ, so the coherence length is Lφ = √(Dτφ). The quantity sought is the flux-dependent part of the conductance between the ends, averaged over disorder.

Interference between a closed path and its time reverse survives this average. Each partner collects the phase of one electron charge e > 0, with opposite signs, so their relative phase is that of a charge 2e. One turn around the shell gives 2πφ, with

φ = Φ/(h/2e).

The correction therefore has period 1 in φ. Reversing the flux exchanges the two partners, so it is also even in φ.

In two dimensions the pair propagator C(r,r) has units of time per area, and D C(r,r) is dimensionless. Far from the ends, its flux-dependent part can depend only on φ and L/Lφ. A sheet conductivity is itself a conductance, with unit e²/ħ, and the axial geometry supplies a factor L/H. Hence

ΔG = (e²/ħ)(L/H) Σ_{m≥1} a_m(L/Lφ) cos(2πmφ).

The diffusion equation determines a_m.

**2. The Cooperon and its prefactor**

Take one isotropic valley, spin degeneracy 2, short-range static disorder and k_F l ≫ 1, where l is the mean free path. Let N be the density of states per spin and τ the scattering time. The retarded-advanced part of the Kubo conductivity is

σ = 2(e²ħ/2πV) Tr[v_x Gᴿ v_x Gᴬ].

With ε measured from the Fermi energy, |G|² = 1/(ε² + a²) and a = ħ/2τ. Since ∫|G|²dε = π/a = 2πτ/ħ and ⟨v_x²⟩ = v_F²/3 = D/τ, the classical part is σ = 2e²ND, the Einstein relation. This fixes the normalization.

Time-reversed interference is the sum of maximally crossed scattering sequences, in which wave vectors k and Q − k are paired. Each scattering contributes u = ħ/(2πNτ). The pair bubble is

P(Q) = (2πNτ/ħ)⟨1/(1 + iτ v·Q)⟩ ≈ (2πNτ/ħ)(1 − DτQ²).

The linear term averages to zero, and τ²⟨(v·Q)²⟩ = DτQ². Dephasing subtracts a further τ/τφ in the bracket. The geometric series is then

Γ(Q) = u/(1 − uP) = [ħ/(2πNτ²)] · 1/(DQ² + 1/τφ).

For small Q the two velocities are opposite, which produces a minus sign. Four Green functions carry the same energy argument, and

∫|G|⁴dε = π/(2a³) = 4πτ³/ħ³.

Collecting factors,

δσ = −2(e²ħ/2π) · N(D/τ) · (4πτ³/ħ³) · (1/V)Σ_Q Γ(Q)
 = −(2e²D/πħ) · (1/V)Σ_Q 1/(DQ² + 1/τφ).

The last sum is C(r,r), where C solves

[−D(∇ + 2ieA/ħ)² + 1/τφ] C(r,r′) = δ(r − r′).

The vector potential A enters with charge 2e because Q is the sum of two electron wave vectors. Thus

δσ = −(2e²D/πħ) C(r,r).

An open wire of length H tests the prefactor. With full coherence and absorbing ends, the modes are √(2/H) sin(kπx/H). Averaging the local correction along the wire gives, per spin,

δG = −(2e²/h)(1/H²) Σ_{k≥1} H²/(π²k²) = −(1/3)e²/h,

because Σ1/k² = π²/6. A separate calculation joined four random scatterers with ten channels each, and compared 5000 samples with and without time-reversal symmetry. It gave −0.299 e²/h, against −0.333. The sampling noise is near 0.01. The remaining difference plausibly reflects the small numbers of scatterers and channels; this was not tested separately.

**3. Solution on the cylinder**

No current crosses the wall surfaces, so the lowest transverse mode is uniform. The next mode decays at an extra rate Dπ²/d² and may be dropped when d ≪ Lφ and d ≪ L. The three-dimensional C is then the two-dimensional one divided by d. Multiplying the conductivity by d gives the sheet conductivity, so the formula for δσ keeps its form with a two-dimensional C.

Let s be the coordinate around the shell, with A_s = Φ/L. The functions exp(2πins/L) are single valued, and

q_n = 2πn/L + 2eΦ/(ħL) = (2π/L)(n + φ).

Each inverse decay rate can be written as a time integral:

D C(r,r) = D ∫₀^∞ dt e^(−t/τφ) [∫dk/2π e^(−Dk²t)] [(1/L)Σ_n e^(−Dq_n²t)].

The axial bracket is 1/√(4πDt), provided H ≫ Lφ so that the ends can be ignored.

The angular bracket has the form F(φ) = Σ_n g(n + φ), with period 1. Its m-th Fourier coefficient joins the unit intervals into one line:

∫₀¹ F(φ)e^(−2πimφ)dφ = ∫_{−∞}^{∞} g(u)e^(−2πimu)du.

Here g(u) = (1/L)exp(−αu²) with α = 4π²Dt/L². The Gaussian integral equals (1/L)√(π/α) exp(−π²m²/α), so

(1/L)Σ_n e^(−Dq_n²t) = (4πDt)^(−1/2) Σ_m e^(2πimφ) e^(−m²L²/4Dt).

The integer m is now a winding number. Each term is the diffusive probability density for returning after m turns, multiplied by the pair's flux phase. Its contribution to D C is

(1/4π) e^(2πimφ) ∫₀^∞ (dt/t) exp(−t/τφ − m²L²/4Dt).

For m ≠ 0 set z = |m|L/Lφ and t = (zτφ/2)e^u. Then dt/t = du, and the two exponents become (z/2)e^u and (z/2)e^(−u), whose sum is z cosh u. The integral is even in u, so

(1/4π)∫_{−∞}^{∞} e^(−z cosh u)du = K₀(z)/2π, where K₀(z) = ∫₀^∞ e^(−z cosh u)du.

Terms m and −m add to a cosine:

[D C(r,r)]_osc = (1/π) Σ_{m≥1} K₀(mL/Lφ) cos(2πmφ).

Multiplication by −(2e²/πħ)(L/H) gives

**ΔG(Φ) = −(2e²/π²ħ)(L/H) Σ_{m≥1} K₀(mL/Lφ) cos[2πmΦ/(h/2e)].**

This is the leading weak-localization result for l ≪ L, Lφ and a single dephasing rate. All K₀ values are positive, so ΔG is lowest at Φ = 0, where every winding path interferes constructively with its reverse and return is enhanced. At Φ = h/4e odd windings have the opposite sign. Even terms cancel in the difference:

ΔG(h/4e) − ΔG(0) = (4e²/π²ħ)(L/H) Σ_{m odd} K₀(mL/Lφ).

The m = 0 term has no flux dependence and diverges logarithmically at short times. Cutting it off at t ≈ d²/D, by which time diffusion is two-dimensional, gives (1/2π)ln(Lφ/d) in D C to logarithmic accuracy, that is, up to an additive constant. The corresponding sheet correction is −(e²/h)(2/π)ln(Lφ/d). The part from shorter times is not included in this estimate.

The diffusion equation was also solved directly on a lattice cylinder with 48 sites around and L/Lφ = 2. Changes in D C from zero flux to 0.10 h/e and 0.25 h/e agreed with the winding formula within a relative error of 8.6×10⁻⁵.

**4. Two limits and numerical evaluation**

For a large circumference, z ≫ 1, small u dominates K₀. Replacing cosh u by 1 + u²/2 gives

K₀(z) ≈ e^(−z) ∫₀^∞ e^(−zu²/2)du = √(π/2z) e^(−z).

The m-th harmonic therefore falls as exp(−mL/Lφ), with a prefactor √(πLφ/2mL). The exponent is linear in L, although diffusion over a distance L takes a time of order L²/D. The reason is a compromise: shorter loops lose less phase but are less likely to close around the shell. The balance lies at u = 0, or t* = mLLφ/(2D).

For a small circumference, L ≪ Lφ, many windings contribute and the mode sum is more useful. Integrating over k first, with ∫dk/2π 1/(k² + κ²) = 1/(2κ), gives

D C(r,r) = (1/2L) Σ_n 1/√(q_n² + Lφ⁻²).

Near an integer φ one mode dominates. If η is the distance of φ from that integer, its contribution to the conductance is

δG ≈ −(e²/πħ)(Lφ/H) / √[1 + (2πηLφ/L)²].

The minima are sharp, with width in φ of order L/(2πLφ), and their depth is that of a one-dimensional wire. The low harmonics are not exponentially small here: K₀(z) varies as ln(1/z) for z ≪ 1. Besides l ≪ L and H ≫ Lφ, perturbation theory requires (e²/πħ)(Lφ/L) ≪ σ_□, where σ_□ is the sheet conductance. Growing coherence therefore eventually invalidates the formula.

For computation, the winding sum converges quickly when L/Lφ is of order one or more. For L ≪ Lφ, sum the modes over a symmetric range of n and subtract the value at a reference flux. The subtraction removes the common logarithm.

**5. Why averaging matters**

A single sample is not required to have period h/2e. Interference between different paths can have period h/e, with a phase set by the impurity positions. Averaging suppresses such terms, while the time-reversed pair has a fixed phase.

This was tested without the Cooperon equation, on 3000 disordered tight-binding cylinders of spinless electrons. Each was 10 sites around and 16 long, with hopping 1, site energies spread uniformly over a width 4, and Fermi energies drawn between −2 and 2. The mean conductances at Φ = 0, h/4e and h/2e were 0.788, 0.871 and 0.794 e²/h. The middle value exceeds the mean of the outer two by 0.080 ± 0.004 e²/h (standard error). Yet the change between Φ = 0 and h/2e in individual samples had an rms of 0.395 e²/h. The averages thus show a dominant h/2e component that individual samples need not share. These small cylinders test the period and sign, not the size of K₀.

**6. Flux inside the wall**

The field B also penetrates the wall. At radius r the azimuthal wave number of a pair is

Q(r) = n/r + eBr/ħ,

since A_s = Br/2 and the pair charge is 2e. Let R = L/2π be the mean radius, and let φ be an integer, so that one mode has Q(R) = 0. Then n/R² = −eB/ħ, and

dQ/dr = −n/R² + eB/ħ = 2eB/ħ.

For a uniform transverse mode, the mean square distance from mid-wall is d²/12. First-order perturbation theory gives

⟨Q²⟩ = (2eB/ħ)² d²/12 = (eBd/ħ)²/3.

This adds to the decay rate, so

Lφ⁻² → Lφ⁻² + (eBd/ħ)²/3.

It requires a diffusive wall with l ≪ d, and d ≪ R. First-order perturbation theory also needs eBd²/ħ ≪ 1, so that the field does not distort the uniform transverse mode. Away from integer φ there are also terms linear in Q(R). They act as a shift of the effective enclosed area, of relative order (d/R)².

A radial eigenvalue calculation for d/R = 0.08π ≈ 0.2513 at one flux period gave 0.02110/R², against 0.02106/R² from the formula. The wall therefore damps successive oscillations as B rises, even when τφ does not change. The same added decay rate reduces the m = 0 term, so, unless spin-orbit coupling is strong, the oscillations sit on a smooth rise of the conductance with B.

**7. Spin-orbit coupling**

Let U be the spin rotation along a closed path. Reversing the path reverses the order of the rotations. It also reverses each precession vector Ω, which is odd in wave vector, so the reversed path has rotation U†. The interference weight is Tr[U(U†)†] = Tr U², which equals the trace of U⊗U multiplied by the exchange operator for two spins.

The product U⊗U rotates a total spin J. For rapid isotropic scattering its average decays as exp(−tτ⟨Ω_i²⟩J²). Using this average for paths of a given winding number also requires ⟨Ω_i v_j⟩ = 0, so that the rotation is uncorrelated with the displacement. The cubic splitting below satisfies this; a splitting linear in wave vector generally does not. The triplet has J² = 2 and exchange value +1 for each of three states; the singlet has J² = 0 and exchange value −1. An ordinary spin vector rotates like the triplet, so its relaxation rate is the same, 1/τ_s = 2τ⟨Ω_i²⟩. Relative to the spinless weight of 2,

K₀(mL/Lφ) → (3/2)K₀(mL/L_t) − (1/2)K₀(mL/Lφ), L_t⁻² = Lφ⁻² + 1/(Dτ_s).

For the cubic splitting of bulk GaAs, Ω_x = (2γ/ħ)k_x(k_y² − k_z²), with cyclic forms for the other components. Averaging over directions gives ⟨Ω_x²⟩ = (2γk_F³/ħ)²(4/105).

With wall damping, the first argument becomes mL√[L_t⁻² + (eBd/ħ)²/3], and the second changes likewise.

**8. Worked example: a disordered GaAs shell**

Consider n-type GaAs around an undoped core at 1 K, with electron density 3×10¹⁷ cm⁻³, mobility 2000 cm²/Vs, d = 40 nm, L = 1000 nm, H = 100 µm and τφ = 40 ps. The effective mass is 0.067 m_e. These give τ = 76.2 fs, l = 27.3 nm and D = v_F l/3 = 32.5 cm²/s. Then

Lφ = √(32.5 cm²/s × 40 ps) = 361 nm, L/Lφ = 2.77.

The sheet conductance neμd is 0.385 mS, or 9.93 e²/h. Multiplying by L/H = 0.01 gives a Drude conductance of 3.85 µS. The mean radius is 159 nm, so the field period is

ΔB = (h/2e)/(πR²) = 26.0 mT.

Since 2e²/(π²ħ) = (4/π)e²/h = 49.3 µS, the first amplitude is

49.3 µS × 0.01 × 0.0452 = 22.3 nS.

The second and third are 1.00 nS and 0.052 nS. The swing between Φ = 0 and h/4e is 2(22.3 + 0.05) = 44.7 nS, or 1.2% of the Drude conductance. The exponential form overestimates K₀ by 4% for m = 1 and 2% for m = 2, relative to K₀ itself.

These figures omit wall flux and spin-orbit coupling. At one field period, the wall-flux formula for l ≪ d raises L/Lφ from 2.77 to an effective 2.92 and multiplies the first harmonic by 0.84. Taking γ = 0.025 eV nm³, a rough value, gives τ_s = 378 ps. At zero wall damping the first three harmonics are then multiplied by 0.77, 0.60 and 0.45. The loss is visible although τ_s is much longer than τφ, because the dominant single-turn loop takes t* = (2.77/2) × 40 ps = 55 ps and the triplet carries weight 3/2. With these inputs spin-orbit coupling alone lowers the first amplitude to about 17 nS. The figure is sensitive to them, since 1/τ_s scales as γ². Values of γ near 0.010 eV nm³ are also reported, and they give τ_s ≈ 2.4 ns and a factor 0.96. Scattering from screened ions is not isotropic and randomizes the cubic splitting about twice as fast as it relaxes momentum; at γ = 0.025 eV nm³ this gives τ_s ≈ 770 ps and a factor 0.88.

**9. Comparison with real shells**

The density is ordinary for doped GaAs, while the mobility is on the low side and represents deliberately disordered material. A dephasing time of tens of picoseconds is a rough figure for 1 K; the usual estimate for electron-electron scattering in a plane film, quoted here without derivation, gives 47 ps. A 100 µm shell is long for a grown wire. In a planar estimate, a surface barrier of 0.7 V would deplete about 58 nm, more than the conducting thickness, so with depletion at the outer surface alone the doped layer must be roughly 100 nm thick. The reflecting inner wall of the model needs a core with a barrier, such as AlGaAs. With an undoped GaAs core, a Thomas–Fermi estimate puts about 8% of the electrons in the core and, with the soft depletion edge, spreads the density over an equivalent width near 50 nm, which increases the wall-flux damping. Taken separately, spin-orbit coupling lowers the first harmonic by between about 2% and 23%, depending on γ and on the scattering mechanism, and wall flux lowers it by 10 to 16% at one period for d = 40 nm. The spin estimate uses bulk GaAs and omits any splitting caused by confinement.

Several conditions are met only moderately or poorly. The value k_F l = 5.65 is not very large, l/d is 0.68, and k_Fd/π = 2.64 implies few transverse subbands. A three-dimensional diffusion constant is therefore approximate. Because the harmonics depend exponentially on L/Lφ, their calculated amplitudes may be wrong by tens of percent. The wall-flux factor assumes l ≪ d and overstates the damping here: an electron that crosses much of the wall between collisions averages out part of the flux phase. For smooth walls the loss at one period is nearer 10% than 16%. The non-oscillating correction is about 14% of the Drude conductance from the logarithm alone, 12% when the time integral is cut off exactly at d²/D, and nearer 18% if times down to τ are included, so higher-order corrections need not be negligible. By contrast, kT is 0.35% of the Fermi energy, and n^(1/3) times the effective Bohr radius is 0.68, above the rough Mott value of 0.25.

Sample-specific fluctuations can be sized by assigning each area Lφ² a fluctuation (e²/h)(L_T/Lφ), where L_T = √(ħD/kT) = 158 nm, and averaging over HL/Lφ² ≈ 770 such areas. This order-of-magnitude estimate gives 0.16% of G, against 0.58% for the ideal first harmonic. It omits numerical factors. The standard diffuson and Cooperon sums with thermal averaging give an rms of about 0.33%, while spin-orbit and wall losses leave roughly 0.4 to 0.5% of the first harmonic at one period, so in total rms the margin is small. At fixed L and temperature the ratio worsens as 1/√H for shorter shells. Measuring many similar shells in parallel restores the average if their radii match.

Radius variation sets a further limit. At the p-th period a fractional change δ in radius changes the phase by 4πmpδ. For Gaussian variation of rms s, averaging the cosine multiplies the amplitude by exp[−(4πmps)²/2]. Keeping this factor above 0.8 for m = p = 1 requires s below about 5%. This counts only the flux phase and holds the damping fixed.

The numerical output below gives the remaining intermediate values.

Computed values

```
lattice Cooperon, largest relative error: 8.6e-05
open wire, Cooperon: -0.3333 e^2/h per spin
open wire, random matrices: -0.299 e^2/h per spin
tight-binding mean G at flux 0: 0.7881 e^2/h
tight-binding mean G at h/4e: 0.8708 e^2/h
tight-binding mean G at h/2e: 0.7942 e^2/h
mean rise at h/4e: 0.0797 e^2/h
standard error of that rise: 0.0036 e^2/h
sample rms of G(h/2e)-G(0): 0.395 e^2/h
GaAs effective mass: 0.067 m_e
relative permittivity: 12.9
electron density: 3.0e+17 cm^-3
mobility: 2000 cm2/Vs
conducting thickness d: 40 nm
circumference L: 1000 nm
mean radius R: 159.2 nm
length H: 100 um
temperature: 1.0 K
dephasing time: 40 ps
Fermi energy: 24.4 meV
scattering time: 76.2 fs
mean free path l: 27.3 nm
kF*l: 5.65
diffusion constant D: 32.5 cm2/s
coherence length Lphi: 360.7 nm
L/Lphi: 2.773
sheet conductance: 0.3845 mS = 9.93 e^2/h
Drude conductance G: 3.845 uS
field period for h/2e: 25.99 mT
m=1: amplitude 22.3156 nS, K0 4.524e-02, exponential form 4.704e-02
m=2: amplitude 1.0042 nS, K0 2.036e-03, exponential form 2.079e-03
m=3: amplitude 0.0516 nS, K0 1.046e-04, exponential form 1.061e-04
swing G(h/4e)-G(0): 44.73 nS
swing / Drude G: 1.163 %
wall eigenvalue*R^2, numerical: 0.02110
wall eigenvalue*R^2, formula: 0.02106
m=1 factor from wall field at one period: 0.844
cubic spin splitting constant: 0.025 eV nm^3
spin relaxation time: 378 ps
spin-orbit factors m=1,2,3: 0.770, 0.600, 0.453
thermal length: 158 nm
rough sample fluctuation / G: 0.16 %
non-oscillating correction / G: 14.1 %
rough electron-electron dephasing time: 47 ps
transverse subbands kF*d/pi: 2.64
kT / Fermi energy: 0.0035
surface barrier: 0.7 V
surface depletion width: 58 nm
n^(1/3)*Bohr radius (Mott: about 0.25): 0.68
```
